# D3 tris-chelate donor coordinates from bond length, bite and twist: a numerical check

```python
"""
Result under test: D3 tris-chelate donors with bond length d, bite angle beta
and signed trigonal twist phi have polar angle theta given by
    sin(theta) = cos(beta/2) / cos(phi/2),   |phi| < beta < pi,
and form a regular octahedron only at beta = 90 deg, |phi| = 60 deg.
The C3 axis is z. Twist = azimuth of upper donor minus that of its linked
lower donor. Angles are in radians inside functions; lengths are in nm.
Arrays of donors have indices (chelate, upper/lower, Cartesian component).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial.distance import pdist

rad, deg = np.deg2rad, np.rad2deg


def polar_angle(beta, phi):
    if not abs(phi) < beta < np.pi:
        raise ValueError("need |twist| < bite < 180 degrees")
    return np.arctan2(np.cos(beta / 2),
                      np.sqrt(np.sin((beta + phi) / 2) * np.sin((beta - phi) / 2)))


def place_donors(d, theta, phi):
    donors = np.zeros((3, 2, 3))
    for k in range(3):
        for j, sign in enumerate((1, -1)):
            azimuth = 2 * np.pi * k / 3 + sign * phi / 2
            donors[k, j] = d * np.array([np.sin(theta) * np.cos(azimuth),
                                         np.sin(theta) * np.sin(azimuth),
                                         sign * np.cos(theta)])
    return donors


def build(d, beta, phi):
    return place_donors(d, polar_angle(beta, phi), phi)


def angle(a, b):
    return np.arctan2(np.linalg.norm(np.cross(a, b)), np.dot(a, b))


def all_angles(donors):
    p = donors.reshape(6, 3)
    return np.sort([angle(p[i], p[j]) for i in range(6) for j in range(i)])


def rotate_z(points, a):
    c, s = np.cos(a), np.sin(a)
    return points @ np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]]).T


def tilted_edge_build(d, beta, phi):
    """Tilt a chelate about x until its measured twist equals phi."""
    def edge(tilt):
        u = np.array([0, np.sin(tilt), np.cos(tilt)])
        x = np.array([1.0, 0, 0])
        return d * np.array([np.cos(beta / 2) * x + np.sin(beta / 2) * u,
                             np.cos(beta / 2) * x - np.sin(beta / 2) * u])

    def twist_error(tilt):
        e = edge(tilt)
        return (np.arctan2(e[0, 1], e[0, 0])
                - np.arctan2(e[1, 1], e[1, 0]) - phi)
    tilt = brentq(twist_error, -np.pi / 2, np.pi / 2, xtol=1e-14)
    first = edge(tilt)
    return np.array([rotate_z(first, 2 * np.pi * k / 3) for k in range(3)]), tilt


def skew_hand(p1, u1, p2, u2):
    """+1 for a right-handed pair of skew lines, -1 for a left-handed pair."""
    return -np.sign(np.dot(np.cross(u1, u2), p2 - p1) * np.dot(u1, u2))


def chelate_hand(donors):
    mid = donors.mean(axis=1)
    edge = donors[:, 0] - donors[:, 1]
    return skew_hand(mid[0], edge[0], mid[1], edge[1])


# Closed form against an independent construction, symmetry and angle list
for beta_deg, phi_deg in [(87, 54), (90, 60), (75, 0), (70, -35), (110, 80)]:
    b, f = rad(beta_deg), rad(phi_deg)
    xyz = build(1.0, b, f)
    other, tilt = tilted_edge_build(1.0, b, f)
    assert np.allclose(xyz, other, atol=1e-11)
    assert abs(np.tan(f / 2) - np.tan(b / 2) * np.sin(tilt)) < 1e-11
    th_numeric = np.arccos(other[0, 0, 2])
    assert abs(np.sin(th_numeric) - np.cos(b / 2) / np.cos(f / 2)) < 1e-11
    assert all(abs(angle(c[0], c[1]) - b) < 1e-12 for c in xyz)
    assert np.allclose(rotate_z(xyz, 2 * np.pi / 3), xyz[[1, 2, 0]], atol=1e-12)
    c2_image = xyz * np.array([1, -1, -1])
    assert np.allclose(c2_image, xyz[[0, 2, 1]][:, ::-1], atol=1e-12)
    s2 = np.sin(th_numeric) ** 2
    cosines = [np.cos(b)] * 3 + [1 - 1.5 * s2] * 6
    for sign in (1, -1):
        cosines += [s2 * np.cos(2 * np.pi / 3 + sign * f) - (1 - s2)] * 3
    # Compare cosines: arccos would magnify rounding near a straight angle
    assert np.allclose(np.sort(cosines), np.sort(np.cos(all_angles(xyz))), atol=1e-10)

# The smallest bite at fixed twist is the twist itself, in the planar limit
theta_grid = np.linspace(0, np.pi, 181)
bites = []
for t in theta_grid:
    pair = place_donors(1.0, t, rad(54))[0]
    bites.append(angle(pair[0], pair[1]))
assert abs(min(bites) - rad(54)) < 1e-12
assert abs(theta_grid[np.argmin(bites)] - np.pi / 2) < 1e-12

# Numerical stability close to the planar limit, against 50-digit arithmetic
mp.mp.dps = 50
stable_error = arcsin_error = 0.0
for gap in np.geomspace(1e-12, 1e-10, 20):
    f = float(rad(50))
    b = f + float(gap)
    precise = mp.asin(mp.cos(mp.mpf(b) / 2) / mp.cos(mp.mpf(f) / 2))
    direct = np.arcsin(min(1.0, np.cos(b / 2) / np.cos(f / 2)))
    stable_error = max(stable_error, float(abs(mp.mpf(float(polar_angle(b, f))) - precise)))
    arcsin_error = max(arcsin_error, float(abs(mp.mpf(float(direct)) - precise)))
assert stable_error < 2e-15 and arcsin_error > 100 * stable_error

# Regular octahedron, and its uniqueness on a grid of admissible inputs
regular_angles = np.array([np.pi / 2] * 12 + [np.pi] * 3)
regular_inputs = []
for beta_deg in range(10, 180, 5):
    for phi_deg in range(0, beta_deg, 5):
        found = all_angles(build(1.0, rad(beta_deg), rad(phi_deg)))
        if np.max(abs(found - regular_angles)) < 1e-6:
            regular_inputs.append((beta_deg, phi_deg))
assert regular_inputs == [(90, 60)]

# Example inputs, rough values for a tris(acetylacetonato)indium-like molecule
d, beta_deg, phi_deg = 0.213, 87.0, 54.0
temperature, twist_wavenumber, stretch_wavenumber = 430.0, 80.0, 450.0
mass_O, mass_In = 15.999, 114.82
beta, phi = rad(beta_deg), rad(phi_deg)
theta = polar_angle(beta, phi)
donors = build(d, beta, phi)
octa = build(d, np.pi / 2, np.pi / 3)

# Handedness: calibrate on a right-handed helix and its axis
assert skew_hand(np.zeros(3), np.array([0, 0, 1.0]),
                 np.array([1.0, 0, 0]), np.array([0, 1.0, 0.7])) == 1
for xyz in (donors, octa):
    assert chelate_hand(xyz) == 1
    assert skew_hand(np.zeros(3), np.array([0, 0, 1.0]),
                     xyz[0].mean(axis=0), xyz[0, 0] - xyz[0, 1]) == 1
assert chelate_hand(build(d, beta, -phi)) == -1
second_root = place_donors(d, np.pi - theta, phi)
assert np.allclose(second_root, donors * np.array([1, 1, -1]))
assert chelate_hand(second_root) == -1

# Sensitivities against central differences
step = 1e-5
slope_phi = 0.5 * np.tan(theta) * np.tan(phi / 2)
slope_beta = -0.5 * np.tan(theta) * np.tan(beta / 2)
assert abs((polar_angle(beta, phi + step) - polar_angle(beta, phi - step))
           / (2 * step) - slope_phi) < 1e-8
assert abs((polar_angle(beta + step, phi) - polar_angle(beta - step, phi))
           / (2 * step) - slope_beta) < 1e-8


def repulsion_twist(b):
    def energy(f):
        return np.sum(pdist(build(1.0, b, f).reshape(6, 3)) ** -6.0)
    grid = np.linspace(0, 0.98 * b, 80)
    i = int(np.argmin([energy(f) for f in grid]))
    low, high = grid[max(i - 1, 0)], grid[min(i + 1, len(grid) - 1)]
    return minimize_scalar(energy, bounds=(low, high), method="bounded",
                           options={"xatol": 1e-9}).x


twist_80, twist_model, twist_90 = [repulsion_twist(rad(x)) for x in (80, beta_deg, 90)]
assert abs(deg(twist_90) - 60) < 1e-3
assert twist_80 < twist_model < twist_90


def thermal_variance(inertia, wavenumber):
    """Harmonic coordinate variance in SI units; wavenumber is in cm^-1."""
    omega = 2 * np.pi * const.c * 100 * wavenumber
    x = const.hbar * omega / (2 * const.k * temperature)
    return const.hbar / (2 * inertia * omega) / np.tanh(x)


# Twist inertia from donor motion at fixed bond length and bite
motion = (build(d, beta, phi + step) - build(d, beta, phi - step)) / (2 * step)
inertia_nm = mass_O * np.sum(motion ** 2)
inertia_formula = 6 * mass_O * d**2 * (np.sin(theta)**2 / 4 + slope_phi**2)
assert abs(inertia_nm / inertia_formula - 1) < 1e-7
inertia = inertia_nm * const.atomic_mass * 1e-18
twist_sigma = np.sqrt(thermal_variance(inertia, twist_wavenumber))
reduced_mass = mass_O * mass_In / (mass_O + mass_In) * const.atomic_mass
stretch_sigma = np.sqrt(thermal_variance(reduced_mass, stretch_wavenumber)) * 1e9

# Thermal variance against an explicit trace over oscillator states
n = np.arange(250)
q = np.diag(np.sqrt(n[1:] / 2), 1)
q = q + q.T
for m, wave in ((inertia, twist_wavenumber), (reduced_mass, stretch_wavenumber)):
    omega = 2 * np.pi * const.c * 100 * wave
    weights = np.exp(-const.hbar * omega * n / (const.k * temperature))
    trace = np.sum(weights * np.diag(q @ q)) / np.sum(weights)
    assert abs(trace * const.hbar / (m * omega) / thermal_variance(m, wave) - 1) < 1e-9

# Thermal mean of the polar angle, checked by its curvature estimate
nodes, weights = np.polynomial.hermite.hermgauss(7)
mean_theta = sum(w * polar_angle(beta, phi + np.sqrt(2) * twist_sigma * x)
                 for x, w in zip(nodes, weights)) / np.sqrt(np.pi)
h = 1e-3
curvature = (polar_angle(beta, phi + h) - 2 * theta + polar_angle(beta, phi - h)) / h**2
# The allowance covers the omitted fourth-order term of the expansion
assert abs(deg(mean_theta - theta - curvature * twist_sigma**2 / 2)) < 0.03

# Longer bonds with a rigid ligand reduce the bite
bite_distance = np.linalg.norm(donors[0, 0] - donors[0, 1])
stretched_beta = 2 * np.arcsin(bite_distance / (2 * (d + stretch_sigma)))
stretched_theta = polar_angle(stretched_beta, phi)
assert stretched_beta < beta and stretched_theta > theta

print(f"Input bond length: {d:.3f} nm")
print(f"Input bite angle: {beta_deg:.1f} deg")
print(f"Input trigonal twist: {phi_deg:.1f} deg")
print(f"cos(bite/2): {np.cos(beta/2):.6f} (dimensionless)")
print(f"cos(twist/2): {np.cos(phi/2):.6f} (dimensionless)")
print(f"sin(polar angle): {np.sin(theta):.6f} (dimensionless)")
print(f"Polar angle: {deg(theta):.4f} deg")
for k in range(3):
    for j, name in enumerate(("upper", "lower")):
        x, y, z = donors[k, j]
        print(f"Chelate {k} {name} donor x, y, z: {x:.6f}, {y:.6f}, {z:.6f} nm")
print(f"Linked donor distance: {bite_distance:.5f} nm")
print(f"Distance between triangle planes: {2*d*np.cos(theta):.5f} nm")
print(f"Angle within a triangle: {deg(angle(donors[0,0], donors[1,0])):.3f} deg")
print(f"Unlinked cis angle between triangles: {deg(angle(donors[0,0], donors[1,1])):.3f} deg")
print(f"Trans angle: {deg(angle(donors[1,0], donors[0,1])):.3f} deg")
print(f"Octahedron polar angle at 90 and 60 deg: {deg(polar_angle(np.pi/2, np.pi/3)):.4f} deg")
print(f"Octahedron sin squared of polar angle: {np.sin(polar_angle(np.pi/2, np.pi/3))**2:.6f} (dimensionless)")
octa_angles = deg(all_angles(octa))
print(f"Octahedron right angles: {np.sum(abs(octa_angles-90)<1e-5)} (count)")
print(f"Octahedron straight angles: {np.sum(abs(octa_angles-180)<1e-5)} (count)")
print(f"Octahedron cis donor distance: {np.min(pdist(octa.reshape(6,3))):.5f} nm")
print(f"Polar angle change per degree of twist: {slope_phi:.4f} deg/deg")
print(f"Polar angle change per degree of bite: {slope_beta:.4f} deg/deg")
print(f"Largest stable-formula error near planar limit: {stable_error:.1e} rad")
print(f"Largest arcsin error near planar limit: {arcsin_error:.1e} rad")
print(f"Repulsion-model twist at 80 deg bite: {deg(twist_80):.2f} deg")
print(f"Repulsion-model twist at example bite: {deg(twist_model):.2f} deg")
print(f"Repulsion-model twist at 90 deg bite: {deg(twist_90):.2f} deg")
print(f"Polar angle at repulsion-model twist: {deg(polar_angle(beta, twist_model)):.3f} deg")
print(f"Input source temperature: {temperature:.0f} K")
print(f"Input rough twist wavenumber: {twist_wavenumber:.0f} cm^-1")
print(f"Input rough stretch wavenumber: {stretch_wavenumber:.0f} cm^-1")
print(f"Input oxygen and indium masses: {mass_O:.3f}, {mass_In:.2f} u")
print(f"Donor-only twist inertia: {inertia_nm:.4f} u nm^2")
print(f"Thermal rms twist, donor-only inertia: {deg(twist_sigma):.2f} deg")
print(f"Thermal mean polar angle: {deg(mean_theta):.3f} deg")
print(f"Thermal shift of mean polar angle: {deg(mean_theta-theta):.3f} deg")
print(f"Thermal rms bond stretch: {stretch_sigma:.5f} nm")
print(f"Bite after rms stretch with rigid ligand: {deg(stretched_beta):.2f} deg")
print(f"Polar angle after that stretch: {deg(stretched_theta):.2f} deg")
print("finished without a failed check")
```

Printed output:

```
Input bond length: 0.213 nm
Input bite angle: 87.0 deg
Input trigonal twist: 54.0 deg
cos(bite/2): 0.725374 (dimensionless)
cos(twist/2): 0.891007 (dimensionless)
sin(polar angle): 0.814107 (dimensionless)
Polar angle: 54.4991 deg
Chelate 0 upper donor x, y, z: 0.154505, 0.078724, 0.123692 nm
Chelate 0 lower donor x, y, z: 0.154505, -0.078724, -0.123692 nm
Chelate 1 upper donor x, y, z: -0.145429, 0.094443, 0.123692 nm
Chelate 1 lower donor x, y, z: -0.009075, 0.173167, -0.123692 nm
Chelate 2 upper donor x, y, z: -0.009075, -0.173167, 0.123692 nm
Chelate 2 lower donor x, y, z: -0.145429, -0.094443, -0.123692 nm
Linked donor distance: 0.29324 nm
Distance between triangle planes: 0.24738 nm
Angle within a triangle: 89.665 deg
Unlinked cis angle between triangles: 93.879 deg
Trans angle: 175.116 deg
Octahedron polar angle at 90 and 60 deg: 54.7356 deg
Octahedron sin squared of polar angle: 0.666667 (dimensionless)
Octahedron right angles: 12 (count)
Octahedron straight angles: 3 (count)
Octahedron cis donor distance: 0.30123 nm
Polar angle change per degree of twist: 0.3572 deg/deg
Polar angle change per degree of bite: -0.6652 deg/deg
Largest stable-formula error near planar limit: 1.1e-16 rad
Largest arcsin error near planar limit: 1.4e-10 rad
Repulsion-model twist at 80 deg bite: 47.62 deg
Repulsion-model twist at example bite: 56.26 deg
Repulsion-model twist at 90 deg bite: 60.00 deg
Polar angle at repulsion-model twist: 55.338 deg
Input source temperature: 430 K
Input rough twist wavenumber: 80 cm^-1
Input rough stretch wavenumber: 450 cm^-1
Input oxygen and indium masses: 15.999, 114.82 u
Donor-only twist inertia: 1.2772 u nm^2
Thermal rms twist, donor-only inertia: 6.38 deg
Thermal mean polar angle: 54.761 deg
Thermal shift of mean polar angle: 0.262 deg
Thermal rms bond stretch: 0.00647 nm
Bite after rms stretch with rigid ligand: 83.83 deg
Polar angle after that stretch: 56.63 deg
finished without a failed check
```
